# Transit-limited cutoff frequency of a 15 nm ballistic channel

## The estimate from dimensions

Suppose that carriers cross a channel of length $L$ at average velocity $v$, that nothing scatters them, and that no other capacitance or resistance is present. The cutoff frequency is defined by a ratio of two currents, so in a linear response the number of carriers cancels. The quantities left are $L$ and $v$, and the one frequency they form is $v/L$. Hence

$$f_T=c\,\frac{v}{L},$$

with $c$ a pure number. For $L=15$ nm and $v=3\times10^7$ cm/s, the transit time is

$$\tau=\frac{L}{v}=\frac{1.5\times10^{-6}\ \mathrm{cm}}{3\times10^{7}\ \mathrm{cm/s}}=0.050\ \mathrm{ps},$$

and $v/L=20$ THz.

The number $c$ follows from what the gate has to do. A channel that carries current $I$ holds the charge $Q=I\tau$, because each carrier stays for a time $\tau$. To change the current by an amplitude $i_d$ the gate must supply the charge $i_d\tau$. At angular frequency $\omega$ this takes a gate current of amplitude $i_g=\omega\tau i_d$. The two are equal at $\omega=1/\tau$, and since $\omega=2\pi f$,

$$f_T=\frac{1}{2\pi\tau}=\frac{v}{2\pi L}=\frac{20\ \mathrm{THz}}{2\pi}=3.18\ \mathrm{THz}.$$

So $c=1/2\pi$, and the cutoff is about 3 THz. The argument has used a slow-response relation at a frequency where $\omega\tau$ is one and therefore not small, and it has left open which average $v$ is. Both points need a derivation.

## Which average velocity

The algebra is in atomic units, where the electron charge and mass, $\hbar$ and $4\pi\varepsilon_0$ equal one. Numbers are given in engineering units. Carriers are counted as positive, and currents, charges and capacitances are per unit channel width.

Let $x$ run from the source end, $x=0$, to the drain end, $x=L$. In steady flow the current $J=n(x)v(x)$ is the same at every $x$, where $n$ is the sheet density. The stored charge is therefore

$$Q=\int_0^L n\,dx=J\int_0^L\frac{dx}{v(x)}=J\tau .$$

The velocity that belongs in the estimate is $v=L/\tau$. It is the harmonic mean over position: slow regions count more, since carriers spend more time there.

Uniform acceleration from $v_0$ to $v_1$ shows the difference. The average over time is $(v_0+v_1)/2$, and this equals $L/\tau$. The average over position uses $v^2=v_0^2+(v_1^2-v_0^2)x/L$, so that $dx=2Lv\,dv/(v_1^2-v_0^2)$ and

$$\frac1L\int_0^L v\,dx=\frac{2}{v_1^2-v_0^2}\int_{v_0}^{v_1}v^2dv=\frac23\,\frac{v_1^3-v_0^3}{v_1^2-v_0^2}.$$

For entry at $1.5\times10^7$ cm/s and exit at $4.5\times10^7$ cm/s, the first average is $3\times10^7$ cm/s and the second is $3.25\times10^7$ cm/s. The first one fixes the cutoff.

## Charge control at low frequency

The drain is held at constant voltage, which is a short circuit for the signal. A small gate voltage $v_g$ changes the drain current by $i_d=g_mv_g$, with $g_m=dJ/dV_g$. Assume that every channel charge has its image on the gate. The gate then supplies $dQ=C\,dV_g$, and its current has amplitude $\omega Cv_g$. The current gain is

$$\left|\frac{i_d}{i_g}\right|=\frac{g_m}{\omega C}.$$

By convention $f_T$ is the frequency at which this low-frequency line, extended upward, reaches one:

$$f_T=\frac{g_m}{2\pi C}=\frac{1}{2\pi}\,\frac{dJ/dV_g}{dQ/dV_g}=\frac{1}{2\pi\,(dQ/dJ)} .$$

If the gate changes the density but leaves the profile $v(x)$ alone, $\tau$ is constant. Then $Q=J\tau$ gives $dQ/dJ=\tau$, and the estimate $f_T=1/(2\pi\tau)$ follows. The value 3.18 THz is thus an extrapolated frequency.

## The response at finite frequency

The actual gain needs the charge in motion. Let the gate modulate the flux injected at the source, and let all signals vary as $e^{\mathrm i\omega t}$. The continuity equation $\partial n/\partial t+\partial j/\partial x=0$, with signal current $j=nv(x)$, becomes

$$\frac{dj}{dx}=-\frac{\mathrm i\omega}{v(x)}\,j .$$

Dividing by $j$ and integrating from the source gives

$$j(x)=j_0e^{-\mathrm i\omega t(x)},\qquad t(x)=\int_0^x\frac{dx'}{v(x')} .$$

The signal travels with the carriers and arrives at the drain with phase lag $\theta=\omega\tau$. Whatever enters at the source and does not leave at the drain is stored, and the gate supplies its image. Hence

$$|i_g|=|j_0-j(L)|=|j_0|\,|1-e^{-\mathrm i\theta}|=2|j_0|\left|\sin\frac{\theta}{2}\right| ,$$

where the last step takes out the factor $e^{-\mathrm i\theta/2}$, of modulus one. With $|i_d|=|j_0|$,

$$\left|\frac{i_d}{i_g}\right|=\frac{1}{2|\sin(\omega\tau/2)|}.$$

For $\omega\tau\ll1$ the sine equals its argument, and the gain is $1/\omega\tau$, as before. The gain first reaches one when $\sin(\theta/2)=1/2$, that is at $\theta=\pi/3$:

$$f_1=\frac{\pi/3}{2\pi\tau}=\frac{1}{6\tau}=3.33\ \mathrm{THz}.$$

This is $\pi/3=1.047$ times the extrapolated value, so for carriers of a single speed the slow-response relation misplaces the crossing by about 5 per cent. The acceleration profile has dropped out except through $\tau$. A spread of transit times adds different phases at the drain and changes the factor $\pi/3$: for the half-filled Fermi gas of the next section the crossing lies 17 to 18 per cent above the extrapolated value. The derivation also ignores the force that the signal charge exerts on the carriers. With the density and insulator used below, the plasma-wave speed $\sqrt{n/mC_{\rm ins}}$ is $2.6\times10^7$ cm/s, close to $v$, so this force is not small, and 3.33 THz is the crossing of the single-speed model only.

## When the gate also changes the velocity

In a ballistic channel the velocity depends on how far the injected states are filled. Take carriers in one parabolic band of mass $m$, injected from a source at temperature $T$ (in energy units). At high drain voltage no carriers return from the drain, so only states with $k_x>0$ are filled. Let the potential be flat along the channel, and let the source Fermi level lie $\eta T$ above the band edge there.

With two spins, the density of states in the plane of wave vectors is $2/(2\pi)^2$. In polar coordinates the half plane gives an angle $\pi$, and $k\,dk=m\,dE$. Therefore

$$n=\frac{2}{4\pi^2}\,\pi\int_0^\infty kf\,dk=\frac{m}{2\pi}\int_0^\infty\frac{dE}{1+e^{E/T-\eta}}=\frac{mT}{2\pi}\ln(1+e^{\eta}).$$

The current has the extra factor $(k/m)\cos\varphi$, and $\cos\varphi$ integrates to 2 over the half plane:

$$J=\frac{2}{4\pi^2}\,2\int_0^\infty\frac{k^2}{m}f\,dk=\frac{1}{\pi^2m}\int_0^\infty k^2f\,dk .$$

The channel is uniform, so $Q=nL$ and $dQ/dJ=L\,dn/dJ$. The velocity in the cutoff becomes

$$\frac{dJ}{dn}=\frac{d(nv)}{dn}=v+n\frac{dv}{dn}.$$

Two limits set the size of the second term. In a dilute gas $f=e^{\eta-k^2/2mT}$. The integral of $k^2e^{-k^2/2mT}$ is $(\sqrt\pi/4)(2mT)^{3/2}$ and $n=mTe^\eta/2\pi$, so

$$v=\frac Jn=\frac{(2mT)^{3/2}}{2\sqrt\pi\,m^2T}=\sqrt{\frac{2T}{\pi m}} .$$

This does not depend on $n$, and the correction vanishes. In a strongly degenerate gas the states are full up to $k_F$. Then $n=k_F^2/4\pi$ and $J=k_F^3/3\pi^2m$, which give

$$v=\frac{4k_F}{3\pi m},\qquad \frac{dJ}{dn}=\frac{k_F^2/\pi^2m}{k_F/2\pi}=\frac{2k_F}{\pi m}=\frac32\,v .$$

For a number, take $m=0.045$ electron masses and $T=300$ K, or 0.02585 eV. The dilute velocity is $2.54\times10^7$ cm/s. The stated $3\times10^7$ cm/s therefore needs some degeneracy. Evaluating $J$ by numerical quadrature and solving $J/n=v$ gives $\eta=0.85$ and $n=2.9\times10^{11}$ cm$^{-2}$. A numerical derivative there gives $dJ/dn=3.48\times10^7$ cm/s, which is $1.16v$. The intrinsic cutoff rises from 3.18 to 3.69 THz in this model. The faster states filled by the signal need less charge for the same current.

## When some carriers turn back

Scattering works the other way. Let $j_+$ and $j_-$ be the fluxes toward drain and source, both moving at speed $v$, and let $\lambda$ be the mean distance to a reversal of direction. The forward flux loses $j_+/\lambda$ per unit length and gains $j_-/\lambda$. The same balance for the backward flux, followed along $-x$, gives

$$\frac{dj_+}{dx}=\frac{dj_-}{dx}=-\frac{j_+-j_-}{\lambda}=-\frac J\lambda .$$

The net current $J=j_+-j_-$ is constant, as it must be. Nothing enters from the drain, so $j_-(L)=0$ and $j_-=J(L-x)/\lambda$. The density is $(j_++j_-)/v=(J+2j_-)/v$. Its integral is

$$Q=\frac Jv\left[L+\frac2\lambda\int_0^L(L-x)\,dx\right]=J\,\frac Lv\left(1+\frac L\lambda\right).$$

The effective delay is longer by the factor $1+L/\lambda$. For $L\gg\lambda$ it grows as $L^2$, as in diffusion.

To get $\lambda$ from a mobility $b$, note that $dn/dx=(2/v)\,dj_-/dx=-2J/v\lambda$. Comparison with $J=-D\,dn/dx$ gives $D=v\lambda/2$. In equilibrium drift and diffusion cancel. With $\zeta=\eta T$ the Fermi level above the local band edge, the force on a carrier is $d\zeta/dx$. Hence $nb\,d\zeta/dx=D\,(dn/d\zeta)\,d\zeta/dx$, and

$$D=b\,\frac{n}{dn/d\zeta}=bT\,(1+e^{-\eta})\ln(1+e^\eta).$$

Filling the other half plane in equilibrium doubles $n$ and its derivative alike. At $\eta=0.85$ the factor after $bT$ is 1.72. For $b=8000$ cm²/Vs,

$$D=8000\times0.02585\times1.72=356\ \mathrm{cm^2/s},\qquad \lambda=\frac{2D}{v}=237\ \mathrm{nm}.$$

Thus $L/\lambda=0.063$. With $v$ and $\lambda$ unaffected by the gate, the cutoff falls from 3.18 to 2.99 THz. The two-flux model gives all carriers one speed. In a partly filled band a small change of density moves at $dJ/dn$ instead of $v$; if $\lambda$ does not depend on energy, $\lambda=2D/(dJ/dn)$ is then 205 nm and $L/\lambda=0.073$. This lowers the fixed-velocity cutoff from 3.18 to 2.97 THz, and the cutoff with gate-modulated velocity from 3.69 to 3.44 THz. Carriers also move at different angles to the channel. If scattering is isotropic in the plane, both cutoffs fall by about another 1 per cent for an energy-independent free path, and by 2 to 3 per cent for an energy-independent scattering time at the same mobility. The channel is close to ballistic in every case. Since $\lambda$ comes from a low-field mobility, it leaves out extra scattering of carriers heated near the drain.

## From the channel to the transistor

Parasitic capacitance adds charge without adding current, so its effect depends on $g_m$. A gate voltage step does two things: it puts a field across the insulator, and it moves the Fermi level relative to the band edge. For a sheet charge $n$ the steps add, $dV_g=dn/C_{\rm ins}+d\zeta$. The capacitance per area $C'=dn/dV_g$ thus obeys

$$\frac1{C'}=\frac1{C_{\rm ins}}+\frac1{C_q},\qquad C_{\rm ins}=\frac{\varepsilon}{4\pi d},\qquad C_q=\frac{dn}{d\zeta}=\frac{m}{2\pi}\,\frac{1}{1+e^{-\eta}} .$$

Here $\varepsilon$ is the relative permittivity and $d$ the insulator thickness. For $\varepsilon=15$ and $d=5$ nm, $C_{\rm ins}=2.66$ µF/cm². The channel gives $C_q=1.05$ µF/cm², and together $C'=0.755$ µF/cm². Keeping $v$ fixed,

$$g_m=C'v=2.26\ \mathrm{mS/\mu m},\qquad C_i=C'L=0.113\ \mathrm{fF/\mu m}.$$

Their ratio $C_i/g_m$ is $L/v=0.050$ ps. Add a parasitic capacitance $C_p=0.4$ fF/µm:

$$f_T=\frac{g_m}{2\pi(C_i+C_p)}=\frac{2.264\ \mathrm{mS/\mu m}}{2\pi\times0.513\ \mathrm{fF/\mu m}}=0.70\ \mathrm{THz}.$$

Access resistances $R_s$ and $R_d$ and an output conductance $g_{ds}$ lower it further. Ground the outer source and drain for the signal. At low frequency the same current $i_d$ flows through both resistances, so the inner drain-to-source voltage is $-Ri_d$, with $R=R_s+R_d$. The channel equation is

$$i_d=g_mv_{gs}-g_{ds}Ri_d\quad\Rightarrow\quad v_{gs}=\frac{1+g_{ds}R}{g_m}\,i_d .$$

The gate-to-drain voltage is $v_{gd}=v_{gs}+Ri_d$. The gate current is $\omega(C_{gs}v_{gs}+C_{gd}v_{gd})$, and setting its extrapolated magnitude equal to $i_d$ gives

$$\frac{1}{2\pi f_T}=(C_{gs}+C_{gd})\,\frac{1+g_{ds}R}{g_m}+C_{gd}R .$$

Half of $C_p$ is assigned to the drain. The other half and all of $C_i$ go to the source, because in saturation the source barrier sets the channel charge. With 100 Ω µm on each side and $g_{ds}=0.3$ mS/µm, $g_{ds}R=0.06$, and the delay is

$$\frac{0.513}{2.264}\times1.06+0.2\times0.2=0.240+0.040=0.280\ \mathrm{ps}.$$

In the last product the factors are 0.2 fF/µm and 0.2 kΩ µm. The cutoff is 0.57 THz, less than a fifth of the intrinsic value. If the gate also changes the velocity, as in the degenerate gas above, $g_m=C'\,dJ/dn=2.62$ mS/µm and the cutoff with the same parasitics is 0.64 THz.

This changes what a shorter gate can gain. Halve $L$ while holding $v$, $C'$ and all parasitics fixed. The intrinsic cutoff doubles, but the total delay falls only by $0.025\times1.06=0.027$ ps, to about 0.25 ps. The cutoff with parasitics then rises by about a tenth. This isolates the effect of transit time and does not predict a real 7.5 nm device: with a gate hardly longer than the insulator is thick, source and drain take over more of the control of the channel, and $C'$ and $g_{ds}$ would not stay fixed.

## Comparison and limits

The estimates for the same 15 nm channel compare as follows. Each of the middle three makes one change to the first.

| Model | Frequency (THz) |
|---|---:|
| Fixed velocity, extrapolated | 3.18 |
| Fixed velocity, actual crossing (single speed, no self-consistent field) | 3.33 |
| Velocity changed by the gate | 3.69 |
| Backscattering included | 2.99 |
| All listed parasitics | 0.57 |

The parameters are rough typical values for an indium-rich InGaAs channel at room temperature. The density of $2.9\times10^{11}$ cm$^{-2}$ follows from asking for $3\times10^7$ cm/s in this band model; a higher density would give a higher injection velocity. The density is sensitive to the band shape. With $E(1+\alpha E)=k^2/2m$, $\alpha=1.3$ eV$^{-1}$ and the same $m$, it would be $4.5\times10^{11}$ cm$^{-2}$, while the cutoff with gate-modulated velocity would change only from 3.69 to 3.76 THz. The quantum capacitance would also be larger, so the fixed-velocity cutoff with all parasitics would rise from 0.57 to 0.64 THz. Good transistors of this class have cutoffs of several tenths of a terahertz, the size found here with parasitics. Of the effects sized here, parasitic capacitance matters most: the assumed 0.4 fF/µm alone takes the estimate from 3.18 to 0.70 THz. The gate is only three times as long as the insulator is thick, so a large part of the channel charge can have its image on source and drain. The capacitance and transconductance used here assume full gate control, and both would change in a real device.

The average velocity itself carries an assumption about the potential. If a drain voltage of 0.5 V fell evenly along the 15 nm, the field would be 0.33 MV/cm. A carrier entering at $v_0=3\times10^7$ cm/s would leave at $v_1=\sqrt{v_0^2+2E/m}$ with $E=0.5$ eV. The average $(v_0+v_1)/2$ would be $1.15\times10^8$ cm/s, and the intrinsic cutoff 12 THz. The parabolic band exaggerates this speed, because the velocity in a real band rises more slowly at high energy. With the nonparabolic band above, the cutoff would be about 9 THz. Still, for ballistic carriers injected at $3\times10^7$ cm/s, an average of the same size means that the potential is nearly flat under the gate and that most of the drop lies at or beyond the drain end.

A drain voltage of 0.5 V below a gap of about 0.7 eV does not by itself exclude impact ionisation. The kinetic energy of an arriving electron is counted from the band edge in the drain, and in a heavily doped contact that edge lies some tenths of an electronvolt below the Fermi level. An electron that crosses the source barrier near the source Fermi level can therefore arrive with more than the gap energy. Whether it creates an electron–hole pair depends on the contact doping, the band structure and the competing scattering, which are not treated here.

Tunnelling under the source barrier is a further neglected path. Consider a rectangular barrier as long as the channel, 0.2 eV high, and a carrier at 0.1 eV. Outside, the wave number is $k=\sqrt{2mE}$; inside, the decay rate is $\kappa=\sqrt{2m(V-E)}$. For a thick barrier the wave returning from the far side can be ignored at the entrance. Continuity there, $1+r=A$ and $\mathrm ik(1-r)=-\kappa A$, gives $|A|^2=4k^2/(k^2+\kappa^2)$. Matching at the exit multiplies the squared amplitude by $4\kappa^2/(k^2+\kappa^2)$, since $2Ae^{-\kappa L}=t(1-\mathrm ik/\kappa)$. The probability is

$$P=|t|^2=\frac{16k^2\kappa^2}{(k^2+\kappa^2)^2}\,e^{-2\kappa L}.$$

Here $k=\kappa$, the prefactor is 4, and $P=1.3\times10^{-4}$. In the off state, with the source Fermi level well below the carrier's energy, the thermal factor for climbing the remaining 0.1 eV is $e^{-0.1/0.02585}=0.021$, about 160 times larger. Passage over this 15 nm barrier outweighs passage through it at that energy. Summed over all energies, about a sixth of the off-state current still passes through it. The nonparabolic band above would double $P$, which does not change this conclusion. In the on state considered earlier the Fermi level lies above the barrier top, so states at the top are well filled and passage over it is favoured further. For a barrier of half the length $P$ is 0.023, and in the off state the two factors are about equal at that energy. Summed over all energies, tunnelling through this shorter rectangular barrier would then carry most of the off-state current. A rounded barrier is thinner near its top, where this comparison does not apply.

Numerical values quoted here were computed with a short program.
